# Relaxing the profile and period of a modulated Landau state: verification in Python

```python
"""
Result under test: for a periodic polarisation P(x) with energy density
    f = a P^2/2 + b P^4/4 + g P'^2/2 + h P''^2/2      (g < 0, h > 0)
relaxed in a cell of length L, the mean energy density F obeys
    dF/d(ln L) = -S,   S = g <P'^2> + 2 h <P''^2>,
so S = 0 marks a stationary period.  R = S/(2h<P''^2> - g<P'^2>) is the
dimensionless alarm.  P keeps to one fixed axis transverse to x,
so it carries no bound charge; states that rotate about x are left out.
SI units inside; lengths are printed in nm, P in uC/cm2, energies in MJ/m3.
"""
import numpy as np
from scipy.constants import epsilon_0, k as k_boltzmann
from scipy.integrate import solve_bvp
from scipy.optimize import minimize_scalar

a0, b, g, h = -3.0e8, 5.0e9, -8.0e-11, 1.6e-29
nm, MJ = 1e-9, 1e6
P_BOUND = 0.5          # C/m2, range on which the descent guarantee is used


def moments(P, L):
    """Mean squares of the first and second derivative (Parseval sum)."""
    weight = 2 * np.abs(np.fft.rfft(P) / P.size) ** 2
    weight[0] /= 2
    weight[-1] /= 2
    q2 = (2 * np.pi * np.arange(weight.size) / L) ** 2
    return np.sum(weight * q2), np.sum(weight * q2 ** 2)


def energy(P, L, a=a0):
    d1, d2 = moments(P, L)
    return np.mean(a * P**2 / 2 + b * P**4 / 4) + g * d1 / 2 + h * d2 / 2


def cell_test(P, L):
    """Return S, R and the period that is best for the present shape."""
    d1, d2 = moments(P, L)
    S = g * d1 + 2 * h * d2
    return S, S / (2 * h * d2 - g * d1), L * np.sqrt(2 * h * d2 / (-g * d1))


def force_ratio(P, L):
    """Largest violation of the profile equation, relative to |a| max|P|."""
    q2 = (2 * np.pi * np.arange(P.size // 2 + 1) / L) ** 2
    linear = np.fft.irfft((g * q2 + h * q2**2) * np.fft.rfft(P), P.size)
    return np.max(np.abs(a0 * P + b * P**3 + linear)) / (-a0 * np.max(np.abs(P)))


def relax(P, L, free_period, a=a0, max_iter=20000):
    """Semi-implicit spectral descent; optionally update the period too."""
    s = a + 3 * b * P_BOUND**2
    n = np.arange(P.size // 2 + 1)
    history = []
    for _ in range(max_iter):
        assert np.max(np.abs(P)) < P_BOUND
        if free_period and moments(P, L)[1] * L**4 > 1e-12:
            L = cell_test(P, L)[2]
        history.append(energy(P, L, a))
        q2 = (2 * np.pi * n / L) ** 2
        top = s * np.fft.rfft(P) - np.fft.rfft(a * P + b * P**3)
        new = np.fft.irfft(top / (s + g * q2 + h * q2**2), P.size)
        change = np.max(np.abs(new - P))
        P = new
        if change < 1e-14:
            break
    return P, L, np.array(history)


def seed(N=64):
    """One wave with deliberately broken symmetry."""
    t = 2 * np.pi * np.arange(N) / N
    return 0.30 * np.cos(t) + 0.02 * np.sin(2 * t) + 0.01


def bvp_state(L_nm):
    """Real-space solution on a quarter period; returns F and S in MJ/m3."""
    A, B, G, H = a0 / MJ, b / MJ, g / MJ / nm**2, h / MJ / nm**4

    def rhs(x, y):
        P, P1, P2, P3 = y[:4]
        f = A * P**2 / 2 + B * P**4 / 4 + G * P1**2 / 2 + H * P2**2 / 2
        return np.vstack([P1, P2, P3, (G * P2 - A * P - B * P**3) / H,
                          f, G * P1**2 + 2 * H * P2**2])

    def ends(l, r):
        return np.array([l[1], l[3], r[0], r[2], l[4], l[5]])

    x = np.linspace(0, L_nm / 4, 81)
    q = 2 * np.pi / L_nm
    c, sn = 0.33 * np.cos(q * x), 0.33 * np.sin(q * x)
    guess = np.vstack([c, -q * sn, -q**2 * c, q**3 * sn, -5 * x, 0 * x])
    sol = solve_bvp(rhs, ends, x, guess, tol=1e-8, max_nodes=20000)
    assert sol.success and sol.y[0, 0] > 0.2
    return sol.y[4, -1] / (L_nm / 4), sol.y[5, -1] / (L_nm / 4)


# Joint relaxation of profile and period from a badly chosen cell
L0 = 2 * np.pi / np.sqrt(-g / (2 * h))
P_opt, L_opt, history = relax(seed(), 5.2 * nm, True)
F_opt = energy(P_opt, L_opt)
S_opt, R_opt, _ = cell_test(P_opt, L_opt)
d1_opt, d2_opt = moments(P_opt, L_opt)
assert abs(R_opt) < 1e-10 and force_ratio(P_opt, L_opt) < 1e-8
assert np.all(np.diff(history) < 1e-12 * abs(F_opt))
L_coarse = relax(seed(32), 5.2 * nm, True)[1]
assert abs(L_coarse / L_opt - 1) < 1e-8

# Harmonic content and the small-third-harmonic estimate of the period
amp = 2 * np.abs(np.fft.rfft(P_opt)) / P_opt.size
L_harm = L0 * (1 + 36 * (amp[3] / amp[1]) ** 2)
assert L_opt > L0 and abs((L_harm - L0) / (L_opt - L0) - 1) < 0.10

# Wrong cells: slope, first integral, penalty bound, direction of correction
rows = []
for L_nm in (3.2, 3.6, 4.0, 4.4, 4.8, 5.2):
    L = L_nm * nm
    P, _, _ = relax(seed(), L, False)
    assert force_ratio(P, L) < 1e-8
    F = energy(P, L)
    S, R, L_next = cell_test(P, L)
    step = 1e-4
    F_up = energy(relax(P, L * (1 + step), False)[0], L * (1 + step))
    F_dn = energy(relax(P, L * (1 - step), False)[0], L * (1 - step))
    slope = (F_up - F_dn) / (2 * step)
    assert abs(slope + S) < 1e-5 * abs(S)
    ik = 2j * np.pi * np.arange(P.size // 2 + 1) / L
    D1, D2, D3 = (np.fft.irfft(ik**m * np.fft.rfft(P), P.size) for m in (1, 2, 3))
    integral = (a0 * P**2 / 2 + b * P**4 / 4 - g * D1**2 / 2
                - h * D2**2 / 2 + h * D1 * D3)
    assert np.max(np.abs(integral - (F - S))) < 1e-8 * abs(F)
    bound = S**2 / (8 * h * moments(P, L)[1])
    assert F - F_opt >= bound > 0
    assert np.sign(S) == np.sign(L_opt - L)
    assert abs(L_next - L_opt) < abs(L - L_opt)
    rows.append((L_nm, F, S, R, F - F_opt, bound, L_next, slope))

# Independent real-space road: minimise energy over L without using S
F_bvp, S_bvp = bvp_state(4.8)
assert abs(F_bvp - rows[4][1] / MJ) < 1e-5
assert abs(S_bvp - rows[4][2] / MJ) < 1e-5
best = minimize_scalar(lambda x: bvp_state(x)[0], bounds=(3.8, 4.4),
                       method="bounded", options={"xatol": 1e-6})
assert abs(best.x * nm / L_opt - 1) < 3e-4
assert abs(best.fun - F_opt / MJ) < 1e-5

# States that pass S = 0 without being the wanted minimum
P_uni = np.sqrt(-a0 / b)
uniform = np.full(64, P_uni)
F_uni = energy(uniform, L0)
d1u, d2u = moments(uniform, L0)
assert abs(g * d1u + 2 * h * d2u) < 1e-12 * abs(F_uni)
assert force_ratio(uniform, L0) < 1e-8 and F_uni > F_opt
cosine = 0.10 * np.cos(2 * np.pi * np.arange(64) / 64)
R_cos, force_cos = cell_test(cosine, L0)[1], force_ratio(cosine, L0)
assert abs(R_cos) < 1e-10 and force_cos > 0.1

# Search for lower states from random multi-wave starts
rng = np.random.default_rng(4)
angle = 2 * np.pi * np.arange(128) / 128
found = []
for trial in range(10):
    start = sum(rng.normal() * np.cos(m * angle + rng.uniform(0, 2 * np.pi))
                for m in range(1, 7)) + 0.3 * rng.normal()
    start *= 0.4 / np.max(np.abs(start))
    P, L, _ = relax(start, 3 * L_opt, True, max_iter=3000)
    found.append(energy(P, L))
assert min(found) > F_opt - 1e-6 * abs(F_opt)

# Size of neglected effects; auxiliary material values are rough
spacing, stiffness, Q, eps_back, curie = 0.4 * nm, 1.5e11, 0.05, 5.0, 1.5e5
L_lattice = np.pi * spacing / np.arcsin(np.pi * spacing / L_opt)
elastic = stiffness * Q**2 * np.var(P_opt**2) / 2
gap = F_uni - F_opt
depol = np.mean(P_opt**2) / (2 * epsilon_0 * eps_back)
tilt = np.degrees(np.arcsin(np.sqrt(gap / depol)))
L_warm = relax(P_opt, L_opt, True, a=a0 + 10 / (epsilon_0 * curie))[1]
thermal = k_boltzmann * 300 / (abs(F_opt) * L_opt**3)

print(f"a = {a0:.2e} J m/C2, b = {b:.2e} J m5/C4")
print(f"g = {g:.2e} J m3/C2, h = {h:.2e} J m5/C2")
print(f"Descent constant s = {a0 + 3*b*P_BOUND**2:.3e} J m/C2")
print(f"g^2/(4h) = {g*g/(4*h):.3e} J m/C2")
print(f"Harmonic period L0 = {L0/nm:.4f} nm")
print(f"Relaxed period = {L_opt/nm:.4f} nm, started from 5.2 nm")
print(f"Period lengthening over L0 = {100*(L_opt/L0-1):.3f} %")
print(f"Period from third-harmonic estimate = {L_harm/nm:.4f} nm")
print(f"Period from real-space energy minimum = {best.x:.4f} nm")
print(f"Joint iterations = {len(history)}")
print(f"Peak polarisation = {100*np.max(np.abs(P_opt)):.3f} uC/cm2")
for m in (1, 3, 5):
    print(f"Harmonic {m} amplitude = {100*amp[m]:.5f} uC/cm2")
print(f"Relaxed energy F = {F_opt/MJ:.5f} MJ/m3")
print(f"g<P'^2> = {g*d1_opt/MJ:.5f} MJ/m3")
print(f"2h<P''^2> = {2*h*d2_opt/MJ:.5f} MJ/m3")
print(f"|R| at relaxed period = {abs(R_opt):.1e}")
print(f"Uniform state: P = {100*P_uni:.3f} uC/cm2, F = {F_uni/MJ:.5f} MJ/m3")
print(f"Modulated state lies lower by {gap/MJ:.5f} MJ/m3")
print("Fixed cells: L nm | F, S MJ/m3 | R | penalty, bound MJ/m3 | next L nm")
for r in rows:
    print(f"{r[0]:.1f} | {r[1]/MJ:.5f}, {r[2]/MJ:.5f} | {r[3]:.5f} | "
          f"{r[4]/MJ:.5f}, {r[5]/MJ:.5f} | {r[6]/nm:.4f}")
print(f"4.8 nm cell: numerical dF/dlnL = {rows[4][7]/MJ:.5f} MJ/m3")
print(f"4.8 nm cell: real-space F = {F_bvp:.5f}, S = {S_bvp:.5f} MJ/m3")
print(f"False pass, 10 uC/cm2 cosine at L0: |R| = {abs(R_cos):.1e}")
print(f"Its relative profile-equation violation = {force_cos:.3f}")
print(f"Random starts = {len(found)}, lowest F - relaxed F = "
      f"{(min(found)-F_opt)/MJ:.6f} MJ/m3")
print(f"Rough inputs: lattice {spacing/nm:.1f} nm, stiffness "
      f"{stiffness/1e9:.0f} GPa, Q {Q:.2f} m4/C2")
print(f"Rough inputs: background permittivity {eps_back:.0f}, "
      f"Curie constant {curie:.1e} K")
print(f"Period from matching the fundamental's lattice wave number = {L_lattice/nm:.4f} nm")
print(f"Continuum penalty at 4.0 nm, lattice pinning left out = {rows[2][4]/MJ:.5f} MJ/m3")
print(f"Neglected electrostrictive energy = {elastic/MJ:.4f} MJ/m3")
print(f"Depolarisation energy if fully longitudinal = {depol/MJ:.1f} MJ/m3")
print(f"Tilt at which it cancels the lead over uniform, profile and period frozen = {tilt:.2f} degrees")
print(f"Period change on warming by 10 K = {(L_warm-L_opt)/nm:.5f} nm")
print(f"kT(300 K) / ordering energy in one period cubed = {thermal:.4f}")
print("verified")
```

It prints:

```
a = -3.00e+08 J m/C2, b = 5.00e+09 J m5/C4
g = -8.00e-11 J m3/C2, h = 1.60e-29 J m5/C2
Descent constant s = 3.450e+09 J m/C2
g^2/(4h) = 1.000e+08 J m/C2
Harmonic period L0 = 3.9738 nm
Relaxed period = 4.0385 nm, started from 5.2 nm
Period lengthening over L0 = 1.627 %
Period from third-harmonic estimate = 4.0392 nm
Period from real-space energy minimum = 4.0385 nm
Joint iterations = 418
Peak polarisation = 32.295 uC/cm2
Harmonic 1 amplitude = 32.99526 uC/cm2
Harmonic 3 amplitude = 0.70548 uC/cm2
Harmonic 5 amplitude = 0.00519 uC/cm2
Relaxed energy F = -5.40751 MJ/m3
g<P'^2> = -10.58455 MJ/m3
2h<P''^2> = 10.58455 MJ/m3
|R| at relaxed period = 8.8e-17
Uniform state: P = 24.495 uC/cm2, F = -4.50000 MJ/m3
Modulated state lies lower by 0.90751 MJ/m3
Fixed cells: L nm | F, S MJ/m3 | R | penalty, bound MJ/m3 | next L nm
3.2 | -4.60091, 8.41876 | 0.21511 | 0.80660, 0.74518 | 3.9816
3.6 | -5.25195, 3.03591 | 0.10438 | 0.15556, 0.14346 | 3.9976
4.0 | -5.40665, 0.18098 | 0.00832 | 0.00086, 0.00075 | 4.0334
4.4 | -5.35227, -1.15912 | -0.06917 | 0.05524, 0.04307 | 4.1055
4.8 | -5.22529, -1.66704 | -0.12396 | 0.18222, 0.11794 | 4.2377
5.2 | -5.08747, -1.72280 | -0.15256 | 0.32004, 0.15508 | 4.4589
4.8 nm cell: numerical dF/dlnL = 1.66704 MJ/m3
4.8 nm cell: real-space F = -5.22529, S = -1.66704 MJ/m3
False pass, 10 uC/cm2 cosine at L0: |R| = 1.2e-16
Its relative profile-equation violation = 1.167
Random starts = 10, lowest F - relaxed F = -0.000000 MJ/m3
Rough inputs: lattice 0.4 nm, stiffness 150 GPa, Q 0.05 m4/C2
Rough inputs: background permittivity 5, Curie constant 1.5e+05 K
Period from matching the fundamental's lattice wave number = 3.9714 nm
Continuum penalty at 4.0 nm, lattice pinning left out = 0.00086 MJ/m3
Neglected electrostrictive energy = 0.2550 MJ/m3
Depolarisation energy if fully longitudinal = 615.1 MJ/m3
Tilt at which it cancels the lead over uniform, profile and period frozen = 2.20 degrees
Period change on warming by 10 K = -0.00261 nm
kT(300 K) / ordering energy in one period cubed = 0.0116
verified
```
